**Modulation-doped electron density at an (Al,Ga)2O3/Ga2O3 interface**

The program finds the channel density $n$ from the band offset, donor energy depth $E_D$, donor-plane depth $d_c$, spacer $s$, surface barrier $\varphi$, donor density $N_D$ and buffer charge $N_b$. The donors are treated as isolated, with a single fixed level. At the higher dopings their states overlap, so the channel density may exceed the donor-limited value and free electrons may also collect in the barrier. In the cold limit of this model, $n$ is the smaller of a surface-limited and a donor-limited density, or zero if the channel is depleted. The program asserts the trial-function integrals and energy minimum, the cold law, the doping thresholds and the sensitivities. It also compares the electrostatic relations and four densities with Poisson–Schrödinger solutions of the whole structure. For the main example at 300 K the scalar equation gives $1.59\times10^{12}\ \mathrm{cm^{-2}}$. The numerical solution gives $1.62\times10^{12}\ \mathrm{cm^{-2}}$ with a hard wall at the interface and $1.69\times10^{12}\ \mathrm{cm^{-2}}$ when the electrons may enter the spacer. Further output shows the effects of doping, spacer, donor energy, temperature, mass, offset and donor-plane position. It also gives an exchange shift for an ideally thin layer at zero temperature. This overstates the effect of exchange in the main example, where the layer's thickness and the 300 K occupation both reduce it.

## Numerical check

```python
"""Modulation-doped electron density at an (Al,Ga)2O3/Ga2O3 interface.

Result under test: the channel density n is the root of
    U   = dEc - eta(n) - c*(n + nb)*s
    phi = U + c*dc*(ND*f(U) - n - nb),  f = 1/(1 + 2*exp((ED - U)/kT))
and for kT -> 0 it is the smaller of a surface-limited density (f = 1) and a
donor-limited density (U = ED), or zero if the channel is depleted.
Symbols: dEc band offset, ED donor energy depth, phi surface barrier,
dc surface-to-sheet distance, s spacer, ND donor sheet density,
nb fixed negative buffer charge, m mass ratio, U barrier band edge at sheet,
eta Fermi level above channel band edge at the interface, c = e^2/permittivity.
Internal units: eV, nm, nm^-2 (1 nm^-2 = 100 x 1e12 cm^-2).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

EPS_R = 10.0
C = const.e / (const.epsilon_0 * EPS_R) * 1e9             # eV nm
HBAR2_M0 = const.hbar**2 / const.m_e / const.e * 1e18     # eV nm^2
KB = const.k / const.e                                    # eV/K
TO_E12 = 100.0                                            # nm^-2 -> 1e12 cm^-2
BASE = dict(dEc=0.40, ED=0.05, phi=1.40, dc=22.5, s=4.5,
            ND=0.05, nb=0.002, m=0.28, T=300.0)


def trial_energy(b, n, nb, m):
    """Total energy per electron of the trial function z*exp(-b z/2)."""
    return HBAR2_M0 / m * b**2 / 8 + 3 * C * nb / b + 33 * C * n / (32 * b)


def trial_level(n, nb, m):
    """Optimal decay constant b and one-electron level E0."""
    b = (12 * C * m / HBAR2_M0 * (nb + 11 * n / 32))**(1 / 3)
    return b, trial_energy(b, n, nb, m) + 33 * C * n / (32 * b)


def fermi_height(n, p):
    filling = np.pi * HBAR2_M0 / p['m'] * n
    kT = KB * p['T']
    return (trial_level(n, p['nb'], p['m'])[1] + filling
            + kT * np.log(-np.expm1(-filling / kT)))


def sheet_edge(n, p):
    return p['dEc'] - fermi_height(n, p) - C * (n + p['nb']) * p['s']


def ionized(U, p):
    return expit((U - p['ED']) / (KB * p['T']) - np.log(2))


def density(**changes):
    """Channel density from the finite-temperature scalar equation."""
    p = {**BASE, **changes}

    def mismatch(n):
        U = sheet_edge(n, p)
        charge = p['ND'] * ionized(U, p) - n - p['nb']
        return U + C * p['dc'] * charge - p['phi']
    low = 1e-9
    if mismatch(low) < 0:
        return 0.0
    return brentq(mismatch, low, p['ND'], xtol=1e-14)


def cold_limits(**changes):
    """Surface-limited and donor-limited densities at zero temperature."""
    p = {**BASE, **changes}

    def eta0(n):
        return (trial_level(n, p['nb'], p['m'])[1]
                + np.pi * HBAR2_M0 / p['m'] * n)

    def surface(n):
        return ((p['dEc'] - p['phi'] - eta0(n)) / C + p['ND'] * p['dc']
                - (n + p['nb']) * (p['dc'] + p['s']))

    def donor(n):
        return (p['dEc'] - p['ED'] - eta0(n)) / C - (n + p['nb']) * p['s']
    return [brentq(g, 0, 1, xtol=1e-14) if g(0) > 0 else 0.0
            for g in (surface, donor)]


def hartree_ground(n, nb, m):
    """Self-consistent single-subband level behind a hard wall."""
    h = 0.1
    z = h * np.arange(1, 701)
    kernel = np.minimum.outer(z, z)
    k = HBAR2_M0 / m
    rho = z**2 * np.exp(-z)
    rho /= h * rho.sum()
    for _ in range(500):
        repulsion = C * n * h * (kernel @ rho)
        E, psi = eigh_tridiagonal(k / h**2 + C * nb * z + repulsion,
                                  np.full(z.size - 1, -k / (2 * h**2)),
                                  select='i', select_range=(0, 0))
        new = psi[:, 0]**2 / h
        change = h * np.abs(new - rho).sum()
        if change < 1e-7:
            return E[0], E[0] - 0.5 * h * (new @ repulsion)
        rho = 0.7 * rho + 0.3 * new
    raise RuntimeError('Hartree iteration did not converge')


def poisson_schrodinger(wall, **changes):
    """Whole structure, many subbands; wall = place where psi must vanish."""
    p = {**BASE, **changes}
    h, kT, k = 0.15, KB * p['T'], HBAR2_M0 / p['m']
    js = round(p['dc'] / h)
    ji = round((p['dc'] + p['s']) / h)
    M = ji + 400
    z = h * np.arange(M + 1)
    offset = np.where(np.arange(M + 1) < ji, p['dEc'], 0.0)
    offset[ji] = p['dEc'] / 2
    first = {'interface': ji, 'sheet': js, 'surface': 0}[wall] + 1
    u = np.interp(z, [0, z[js], z[ji], z[ji] + 10, z[-1]],
                  [p['phi'] - p['dEc'], 0.15 - p['dEc'], -0.1, 0.08,
                   0.08 + C * p['nb'] * (z[-1] - z[ji] - 10)])
    dos = 1 / (np.pi * k)
    for _ in range(150):
        E, psi = eigh_tridiagonal(k / h**2 + (u + offset)[first:M],
                                  np.full(M - first - 1, -k / (2 * h**2)),
                                  select='i', select_range=(0, 23))
        weight = np.zeros((E.size, M + 1))
        weight[:, first:M] = psi.T**2 / h
        old = u.copy()
        for _ in range(300):
            x = (E[:, None] + (u - old)[None, :]) / kT
            n = dos * kT * (weight * np.logaddexp(0, -x)).sum(0)
            dn = -dos * (weight * expit(-x)).sum(0)
            f = ionized(u[js] + p['dEc'], p)
            res = np.zeros(M + 1)
            res[1:M] = u[2:] - 2 * u[1:M] + u[:M - 1] + h**2 * C * n[1:M]
            res[js] -= h * C * p['ND'] * f
            res[M] = u[M] - u[M - 1] - C * p['nb'] * h
            band = np.zeros((3, M + 1))
            band[0, 2:] = 1
            band[1] = -2 + h**2 * C * dn
            band[1, js] -= h * C * p['ND'] * f * (1 - f) / kT
            band[1, 0] = band[1, M] = 1
            band[2, :M - 1] = 1
            band[2, M - 1] = -1
            step = solve_banded((1, 1), band, -res)
            size = np.abs(step).max()
            u = u + step * min(1, 0.03 / max(size, 1e-30))
            if size < 1e-9:
                break
        else:
            raise RuntimeError('Poisson iteration did not converge')
        if np.abs(u - old).max() < 1e-7:
            break
    else:
        raise RuntimeError('Poisson-Schrodinger did not converge')
    middle = (js + ji) // 2
    at_sheet = h * n[:middle].sum() if wall == 'surface' else 0.0
    edge = (u + offset)[:ji]
    action = 2 * h * np.sqrt(2 * np.maximum(edge, 0) / k).sum()
    return dict(n=h * n.sum() - at_sheet, at_sheet=at_sheet, eta=-u[ji],
                U=u[js] + p['dEc'], f=f, action=action,
                ground=dos * kT * np.logaddexp(0, -E[0] / kT))


# --- trial function: integrals from the definition, minimum by search
z, t = sp.symbols('z t', positive=True)
psi = z * sp.exp(-z / 2) / sp.sqrt(2)
tail = sp.integrate(psi**2, (z, t, sp.oo))
mean_min = sp.integrate(sp.expand(tail**2), (t, 0, sp.oo))
kinetic = sp.integrate(sp.expand(sp.diff(psi, z)**2), (z, 0, sp.oo)) / 2
mean_z = sp.integrate(z * psi**2, (z, 0, sp.oo))
assert abs(float(mean_min) - 33 / 16) < 1e-12
assert abs(float(kinetic) - 1 / 8) < 1e-12 and abs(float(mean_z) - 3) < 1e-12

n0 = density()
b0, E0 = trial_level(n0, BASE['nb'], BASE['m'])
search = minimize_scalar(trial_energy, bounds=(0.05, 5), method='bounded',
                         args=(n0, BASE['nb'], BASE['m']),
                         options={'xatol': 1e-9})
assert abs(search.x / b0 - 1) < 1e-4
E_hartree, total_hartree = hartree_ground(n0, BASE['nb'], BASE['m'])
assert trial_energy(b0, n0, BASE['nb'], BASE['m']) >= total_hartree
assert abs(E0 / E_hartree - 1) < 0.10   # limited freedom of the trial function

# --- Fermi height rises with density, hence a single root
grid = np.linspace(1e-5, 0.1, 400)
assert np.all(np.diff([fermi_height(x, BASE) for x in grid]) > 0)

# --- zero-temperature law against the full equation at 1 K
for spacer in (2.0, 4.5, 9.0):
    for ND in (0.02, 0.03, 0.045, 0.05, 0.056, 0.08, 0.12):
        assert abs(density(T=1, ND=ND, s=spacer)
                   - min(cold_limits(ND=ND, s=spacer))) < 2e-4
nA, nB = cold_limits()
E_empty = trial_level(0.0, BASE['nb'], BASE['m'])[1]
N_th = BASE['nb'] + (BASE['phi'] - BASE['dEc'] + E_empty
                     + C * BASE['nb'] * BASE['s']) / (C * BASE['dc'])
N_sat = nB + BASE['nb'] + (BASE['phi'] - BASE['ED']) / (C * BASE['dc'])
assert density(T=1, ND=0.98 * N_th) < 1e-6 < density(T=1, ND=1.02 * N_th)
assert abs(cold_limits(ND=N_sat)[0] - nB) < 1e-8

# --- sensitivities: finite differences of the root against the formulas
def eta_slope(n):
    cold = {**BASE, 'T': 1.0}
    return (fermi_height(n + 1e-5, cold) - fermi_height(n - 1e-5, cold)) / 2e-5

def root_slope(name, at, width, **fixed):
    up, down = ({**fixed, name: at + sign * width} for sign in (1, -1))
    return (density(T=1, **up) - density(T=1, **down)) / (2 * width)

d = BASE['dc'] + BASE['s']
stiff_A = C * d + eta_slope(density(T=1, ND=0.045))
stiff_B = C * BASE['s'] + eta_slope(density(T=1, ND=0.08))
assert abs(root_slope('phi', 1.4, 0.005, ND=0.045) * stiff_A + 1) < 5e-3
assert abs(root_slope('ND', 0.045, 2e-4) * stiff_A / (C * BASE['dc']) - 1) < 5e-3
assert abs(root_slope('ED', 0.05, 0.005, ND=0.08) * stiff_B + 1) < 1e-2
assert abs(density(T=1, ND=0.08, phi=1.3) / density(T=1, ND=0.08) - 1) < 5e-3
assert density(T=1, ND=0.045, phi=1.3) > 1.05 * density(T=1, ND=0.045)

# --- whole structure: electrostatic relations and densities
comparison = []
for case in ({}, {'ND': 0.08}, {'ND': 0.08, 's': 9.0}, {'ND': 0.08, 'ED': 0.15}):
    p = {**BASE, **case}
    hard = poisson_schrodinger('interface', **case)
    soft = poisson_schrodinger('sheet', **case)
    U_formula = p['dEc'] - hard['eta'] - C * (hard['n'] + p['nb']) * p['s']
    phi_formula = hard['U'] + C * p['dc'] * (p['ND'] * hard['f']
                                             - hard['n'] - p['nb'])
    assert abs(U_formula - hard['U']) < 1e-5
    assert abs(phi_formula - p['phi']) < 1e-5
    assert soft['n'] > hard['n']            # penetration raises the density
    model = density(**case)
    # allowance: higher subbands and, for the soft wall, penetration
    assert abs(model / hard['n'] - 1) < 0.15
    assert abs(model / soft['n'] - 1) < 0.25
    comparison.append((p, model, hard, soft))
hard, soft = comparison[0][2:]
open_base = poisson_schrodinger('surface')
open_high = poisson_schrodinger('surface', ND=0.08)
hot = poisson_schrodinger('sheet', T=500.0)

# --- exchange at the Fermi circle of an ideally thin layer
kF = np.sqrt(2 * np.pi * n0)
exchange = quad(lambda a: C / 2 * 2 * kF * np.cos(a) / (4 * np.pi**2),
                -np.pi / 2, np.pi / 2)[0]
assert abs(exchange - C * kF / (2 * np.pi**2)) < 1e-10

U0 = sheet_edge(n0, BASE)
f0 = ionized(U0, BASE)
n_surface = BASE['ND'] * f0 - n0 - BASE['nb']
F_cap, F_spacer = 10 * C * n_surface, 10 * C * (n0 + BASE['nb'])
F_break = 8.0     # rough breakdown field of Ga2O3, MV/cm
W = TO_E12
print('Densities are in 1e12 cm^-2 unless another unit is given')
print(f"Inputs: dEc {BASE['dEc']:.2f}, ED {BASE['ED']:.2f}, phi {BASE['phi']:.2f} eV")
print(f"Inputs: dc {BASE['dc']} nm, s {BASE['s']} nm, T {BASE['T']:.0f} K")
print(f"Inputs: ND {W*BASE['ND']:.2f}, nb {W*BASE['nb']:.2f}")
print(f"Inputs: relative permittivity {EPS_R:.0f}, mass ratio {BASE['m']}")
print(f'c = e^2/permittivity: {C:.4f} eV nm')
print(f'Channel density n, scalar equation: {W*n0:.3f}')
print(f'Same in m^-2: {n0*1e18:.3e}')
print(f'Decay constant b: {b0:.4f} nm^-1; mean distance 3/b: {3/b0:.2f} nm')
print(f'Level E0, trial function: {1e3*E0:.1f} meV')
print(f'Level E0, one-subband Hartree: {1e3*E_hartree:.1f} meV')
print(f'Fermi height eta: {1e3*fermi_height(n0, BASE):.1f} meV')
print(f"Spacer energy drop: {1e3*C*(n0+BASE['nb'])*BASE['s']:.1f} meV")
print(f'Barrier edge at sheet U: {1e3*U0:.1f} meV; ionized fraction: {f0:.4f}')
print(f'Electrons lost to the surface: {W*n_surface:.3f}')
print(f'Field in cap: {F_cap:.3f} MV/cm; in spacer: {F_spacer:.3f} MV/cm')
print(f"Field in buffer: {10*C*BASE['nb']:.4f} MV/cm")
print(f'Cold limits: surface-limited {W*nA:.3f}, donor-limited {W*nB:.3f}')
print(f'Cold onset doping {W*N_th:.3f}, saturation doping {W*N_sat:.3f}')
print(f'Cold -dn/dphi, ND=4.5: {W/stiff_A:.3f} per eV')
print(f"Cold dn/dND, ND=4.5: {C*BASE['dc']/stiff_A:.3f}")
print(f'Cold -dn/dED, ND=8: {W/stiff_B:.3f} per eV')
for ND in (0.04, 0.05, 0.06, 0.08, 0.12):
    print(f'ND {W*ND:.0f}: n at 300 K {W*density(ND=ND):.3f}, '
          f'cold law {W*min(cold_limits(ND=ND)):.3f}')
for spacer in (2.0, 4.5, 9.0):
    print(f'Spacer {spacer} nm: n at ND=5 {W*density(s=spacer):.3f}, '
          f'at ND=8 {W*density(s=spacer, ND=0.08):.3f}')
for ED in (0.05, 0.10, 0.15):
    print(f'Donor energy {ED:.2f} eV: n at ND=5 {W*density(ED=ED):.3f}, '
          f'at ND=8 {W*density(ED=ED, ND=0.08):.3f}')
print('Poisson-Schrodinger (PS) check: model / hard wall / with penetration')
for p, model, wall_hard, wall_soft in comparison:
    print(f"ND {W*p['ND']:.0f}, s {p['s']} nm, ED {p['ED']:.2f} eV: {W*model:.3f}"
          f" / {W*wall_hard['n']:.3f} / {W*wall_soft['n']:.3f}")
print(f"PS hard wall: eta {1e3*hard['eta']:.1f} meV, "
      f"share in lowest subband {hard['ground']/hard['n']:.3f}")
print(f"PS free electrons near sheet: ND=5 {W*open_base['at_sheet']:.4f}, "
      f"ND=8 {W*open_high['at_sheet']:.4f}")
print(f"PS with penetration at 500 K: n {W*hot['n']:.3f}")
print(f'Exchange shift, thin cold layer: {1e3*exchange:.1f} meV')
print(f"n with that shift: {W*density(dEc=BASE['dEc']+exchange):.3f}")
print(f'n for mass ratio 0.26: {W*density(m=0.26):.3f}; '
      f'0.30: {W*density(m=0.30):.3f}')
print(f'n for offset 0.35 eV: {W*density(dEc=0.35):.3f}; '
      f'0.45 eV: {W*density(dEc=0.45):.3f}')
print(f'n, sheet 1 nm nearer interface: {W*density(dc=23.5, s=3.5):.3f}')
print(f"WKB log10 transmission at the Fermi energy, channel to surface: "
      f"{-hard['action']/np.log(10):.1f}")
print(f'Cap field / rough breakdown field ({F_break:.0f} MV/cm): '
      f'{F_cap/F_break:.3f}')
print('success')
```

It prints:

```
Densities are in 1e12 cm^-2 unless another unit is given
Inputs: dEc 0.40, ED 0.05, phi 1.40 eV
Inputs: dc 22.5 nm, s 4.5 nm, T 300 K
Inputs: ND 5.00, nb 0.20
Inputs: relative permittivity 10, mass ratio 0.28
c = e^2/permittivity: 1.8095 eV nm
Channel density n, scalar equation: 1.588
Same in m^-2: 1.588e+16
Decay constant b: 0.8412 nm^-1; mean distance 3/b: 3.57 nm
Level E0, trial function: 107.4 meV
Level E0, one-subband Hartree: 105.5 meV
Fermi height eta: 97.9 meV
Spacer energy drop: 145.6 meV
Barrier edge at sheet U: 156.5 meV; ionized fraction: 0.9685
Electrons lost to the surface: 3.054
Field in cap: 0.553 MV/cm; in spacer: 0.324 MV/cm
Field in buffer: 0.0362 MV/cm
Cold limits: surface-limited 1.665, donor-limited 2.245
Cold onset doping 2.770, saturation doping 5.761
Cold -dn/dphi, ND=4.5: 1.857 per eV
Cold dn/dND, ND=4.5: 0.756
Cold -dn/dED, ND=8: 7.985 per eV
ND 4: n at 300 K 0.968, cold law 0.909
ND 5: n at 300 K 1.588, cold law 1.665
ND 6: n at 300 K 1.871, cold law 2.245
ND 8: n at 300 K 2.083, cold law 2.245
ND 12: n at 300 K 2.253, cold law 2.245
Spacer 2.0 nm: n at ND=5 1.862, at ND=8 3.098
Spacer 4.5 nm: n at ND=5 1.588, at ND=8 2.083
Spacer 9.0 nm: n at ND=5 1.102, at ND=8 1.292
Donor energy 0.05 eV: n at ND=5 1.588, at ND=8 2.083
Donor energy 0.10 eV: n at ND=5 1.413, at ND=8 1.762
Donor energy 0.15 eV: n at ND=5 1.187, at ND=8 1.448
Poisson-Schrodinger (PS) check: model / hard wall / with penetration
ND 5, s 4.5 nm, ED 0.05 eV: 1.588 / 1.620 / 1.694
ND 8, s 4.5 nm, ED 0.05 eV: 2.083 / 2.137 / 2.335
ND 8, s 9.0 nm, ED 0.05 eV: 1.292 / 1.330 / 1.406
ND 8, s 4.5 nm, ED 0.15 eV: 1.448 / 1.504 / 1.637
PS hard wall: eta 91.2 meV, share in lowest subband 0.752
PS free electrons near sheet: ND=5 0.0004, ND=8 0.0053
PS with penetration at 500 K: n 1.698
Exchange shift, thin cold layer: 29.0 meV
n with that shift: 1.691
n for mass ratio 0.26: 1.568; 0.30: 1.606
n for offset 0.35 eV: 1.375; 0.45 eV: 1.754
n, sheet 1 nm nearer interface: 1.783
WKB log10 transmission at the Fermi energy, channel to surface: -50.6
Cap field / rough breakdown field (8 MV/cm): 0.069
success
```
